**Numerical test of the field-induced second-order susceptibility**

The program tests $\chi_2^{\rm eff}(\omega,\omega)=3\chi_3(\omega,\omega,0)F$ for a centrosymmetric medium in a static field $F$, where $\chi_2$ and $\chi_3$ are the second- and third-order susceptibilities in an expansion without factorials. The medium consists of anharmonic oscillators, whose periodic motion is found without expanding in the field; one such solution is compared with time integration from rest. Assertions cover second-harmonic and sum-frequency generation, the change of the linear susceptibility by the bias, oblique fields, the shifted-equilibrium formula and the leading correction. Averages over the cubic group assert that inversion removes the unbiased $\chi_2$ and that seven elements appear for a bias along a cube axis. Finite differences of the static polarization give the factor 3 without factorials and 1 in the Taylor convention. For the model parameters at 0.002 V/Å, the output shows $|\chi_2^{\rm eff}|=0.72$ pm/V and a factor of 3.0000. At 0.15 V/Å the linear law is about 2% below the full result.

## Check in Python

```python
"""
Result under test: in a centrosymmetric medium a static field F induces
    chi2_eff(-2w; w, w) = 3 * chi3(-2w; w, w, 0) * F        (first order in F)
for the convention P = eps0*(chi1 E + chi2 E^2 + chi3 E^3), no factorials,
E = sum of A exp(-i w t) + complex conjugate, eps0 = 1/(4 pi) in atomic units.

Test medium: N oscillators per volume with dipole vector u obeying
    u_i'' + gamma u_i' + w0^2 u_i - b u_i^3 - c u_i sum_{j != i} u_j^2 = E_i.
Its periodic motion is found without any expansion in powers of the field.
D(w) = 1/(w0^2 - w^2 - i gamma w) is the linear response of one oscillator.
All internal quantities are in atomic units; printed ones use eV, angstrom, V.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
FIELD = HARTREE / BOHR                      # atomic unit of field in V/angstrom

# ---- round model parameters (eV, angstrom, V/angstrom) ----
w0_eV, gamma_eV, photon_eV, base_eV = 5.0, 0.2, 0.8, 0.1
density_A, length_A, bias_VA, light_VA = 0.2, 1.0, 0.002, 0.0005

w0, gamma, base = w0_eV / HARTREE, gamma_eV / HARTREE, base_eV / HARTREE
w = photon_eV / HARTREE
density, length = density_A * BOHR**3, length_A / BOHR
bias, light = bias_VA / FIELD, light_VA / FIELD
b = w0**2 / length**2
c = b / 2
prefactor = 4 * np.pi * density
k_light = round(photon_eV / base_eV)        # light is this harmonic of the base
n_time = 128
theta = 2 * np.pi * np.arange(n_time) / n_time
x_axis, z_axis = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])


def D(freq, stiffness=w0**2):
    return 1 / (stiffness - freq**2 - 1j * gamma * freq)


def chi3(f1, f2, f3, coupling=b):
    """Derived third-order susceptibility of the unbiased oscillators."""
    return prefactor * coupling * D(f1 + f2 + f3) * D(f1) * D(f2) * D(f3)


def cubic_force(u):
    squares = u**2
    return b * u * squares + c * u * (squares.sum(axis=0) - squares)


def steady_state(static, waves):
    """Periodic solution; waves maps harmonic number to complex-amplitude vector."""
    field = np.outer(static, np.ones(n_time))
    for k, amplitude in waves.items():
        field = field + 2 * np.outer(amplitude, np.cos(k * theta))
    # numpy's forward transform refers to exp(+i w t), hence the conjugate
    response = np.conj(D(base * np.arange(n_time // 2 + 1)))
    u = np.zeros_like(field)
    for _ in range(80):
        new = np.fft.irfft(np.fft.rfft(field + cubic_force(u)) * response, n=n_time)
        change = np.max(np.abs(new - u))
        u = new
    assert change < 1e-12 * np.max(np.abs(u))
    return u


def component(u, k):
    """Vector amplitude multiplying exp(-i k base t)."""
    return (u * np.exp(1j * k * theta)).mean(axis=1)


def relative(value, reference):
    return np.max(np.abs(value - reference)) / np.max(np.abs(reference))


def measured_chi2(static_size, light_axis=z_axis):
    """z component of P(2w)/(eps0 A^2) with the bias along z."""
    u = steady_state(static_size * z_axis, {k_light: light * light_axis})
    return prefactor * component(u, 2 * k_light)[2] / light**2


# ---- the periodic solution is the motion reached from rest ----
strong_bias = 0.15 / FIELD * z_axis
strong_light = 0.05 / FIELD * np.array([0.6, 0.0, 0.8])


def motion(t, y):
    u, v = y[:3], y[3:]
    drive = strong_bias + 2 * strong_light * np.cos(w * t)
    return np.concatenate([v, drive - gamma * v - w0**2 * u + cubic_force(u)])


period = 2 * np.pi / base
times = (5 + np.arange(n_time) / n_time) * period
run = solve_ivp(motion, (0, 6 * period), np.zeros(6), method="DOP853",
                t_eval=times, rtol=1e-10, atol=1e-13)
assert run.success
periodic = steady_state(strong_bias, {k_light: strong_light})
time_error = relative(component(run.y[:3], 2 * k_light),
                      component(periodic, 2 * k_light))
assert time_error < 1e-4

# ---- second harmonic: factor three, parity, sign reversal ----
chi3_shg = chi3(w, w, 0.0)
chi2_formula = 3 * chi3_shg * bias
chi2_measured = measured_chi2(bias)
assert relative(chi2_measured, chi2_formula) < 1e-4
assert abs(measured_chi2(0.0)) < 1e-6 * abs(chi2_formula)
assert relative(measured_chi2(-bias), -chi2_formula) < 1e-4
chi2_zxx_formula = 3 * chi3(w, w, 0.0, c / 3) * bias
chi2_zxx_measured = measured_chi2(bias, x_axis)
assert relative(chi2_zxx_measured, chi2_zxx_formula) < 1e-4

# ---- sum frequency with a slow signal: P = 2 eps0 chi2_eff A1 A2 ----
mixed = steady_state(bias * z_axis, {k_light: light * z_axis, 1: light * z_axis})
chi2_sum = prefactor * component(mixed, k_light + 1)[2] / (2 * light**2)
chi3_sum = chi3(w, base, 0.0)
assert relative(chi2_sum, 3 * chi3_sum * bias) < 1e-4

# ---- change of the linear susceptibility by the bias alone ----
with_bias = component(steady_state(bias * z_axis, {k_light: light * z_axis}), k_light)
without = component(steady_state(0 * z_axis, {k_light: light * z_axis}), k_light)
chi1_shift = prefactor * (with_bias - without)[2] / light
chi3_kerr = chi3(w, 0.0, 0.0)
assert relative(chi1_shift, 3 * chi3_kerr * bias**2) < 1e-3
chi1_light = prefactor * D(w)
assert relative(prefactor * without[2] / light, chi1_light) < 1e-5

# ---- oblique fields: cubic tensor formula ----


def cubic_formula(xxxx, xxyy, xyyx, A, F):
    return 3 * (2 * xxyy * A * (A @ F) + xyyx * F * (A @ A)
                + (xxxx - 2 * xxyy - xyyx) * A**2 * F)


F_oblique = bias * np.array([0.3, -0.5, 0.9])
A_oblique = light * np.array([0.7, 0.4, -0.6])
u_oblique = steady_state(F_oblique, {k_light: A_oblique})
chi3_mixed = chi3(w, w, 0.0, c / 3)
assert relative(prefactor * component(u_oblique, 2 * k_light),
                cubic_formula(chi3_shg, chi3_mixed, chi3_mixed,
                              A_oblique, F_oblique)) < 1e-4

# ---- symmetry of the silicon crystal class by explicit group average ----
full_group, tetrahedral = [], []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs).astype(float)[:, order]
        full_group.append(R)
        if np.prod(signs) == 1:
            tetrahedral.append(R)
rng = np.random.default_rng(4)
T3 = rng.normal(size=(3, 3, 3))
T4 = rng.normal(size=(3, 3, 3, 3))
T4 = (T4 + T4.transpose(0, 2, 1, 3)) / 2     # the two light slots are equivalent


def average3(group):
    return sum(np.einsum("ai,bj,ck,ijk->abc", R, R, R, T3, optimize=True)
               for R in group) / len(group)


T4 = sum(np.einsum("ai,bj,ck,dl,ijkl->abcd", R, R, R, R, T4, optimize=True)
         for R in full_group) / len(full_group)
assert np.max(np.abs(average3(full_group))) < 1e-12
assert abs(average3(tetrahedral)[0, 1, 2]) > 1e-3
A_test, F_test = rng.normal(size=3), rng.normal(size=3)
direct = 3 * np.einsum("ijkl,j,k,l->i", T4, A_test, A_test, F_test)
assert relative(cubic_formula(T4[0, 0, 0, 0], T4[0, 0, 1, 1], T4[0, 1, 1, 0],
                              A_test, F_test), direct) < 1e-10
induced = 3 * np.einsum("ijkl,l->ijk", T4, z_axis)
n_elements = int(np.sum(np.abs(induced) > 1e-10))
assert n_elements == 7

# ---- dispersionless case: both expansion conventions by finite differences ----
mp.mp.dps = 60


def static_polarization(F):
    u = mp.mpf(0)
    for _ in range(60):
        u = (F + mp.mpf(b) * u**3) / mp.mpf(w0)**2
    return mp.mpf(density) * u


h, F0 = mp.mpf("1e-8"), mp.mpf(bias)
P = static_polarization
second_at_bias = float((P(F0 + h) - 2 * P(F0) + P(F0 - h)) / h**2)
third_at_zero = float((P(2*h) - 2*P(h) + 2*P(-h) - P(-2*h)) / (2 * h**3))
chi3_static = chi3(0.0, 0.0, 0.0).real
power_chi2 = 4 * np.pi * second_at_bias / 2
assert relative(power_chi2, 3 * chi3_static * bias) < 1e-4
taylor_factor = second_at_bias / (third_at_zero * bias)
power_factor = (second_at_bias / 2) / (third_at_zero / 6 * bias)
assert abs(taylor_factor - 1) < 1e-4

# ---- shifted equilibrium and leading correction ----


def equilibrium(F):
    return brentq(lambda u: w0**2 * u - b * u**3 - F, 0, length / np.sqrt(3),
                  xtol=1e-16, rtol=1e-14)


def shifted_chi2(F):
    u0 = equilibrium(F)
    stiffness = w0**2 - 3 * b * u0**2
    return prefactor * 3 * b * u0 * D(2 * w, stiffness) * D(w, stiffness)**2


def leading_correction(F):
    return b * (F / w0**2)**2 * (1 / w0**2 + 6 * D(w) + 3 * D(2 * w))


large_VA = 0.15
assert relative(measured_chi2(large_VA / FIELD), shifted_chi2(large_VA / FIELD)) < 1e-5
check_VA = 0.05
check = check_VA / FIELD
deviation = measured_chi2(check) / (3 * chi3_shg * check) - 1
assert relative(deviation, leading_correction(check)) < 0.02

# ---- worked example ----
harmonic = component(steady_state(bias * z_axis, {k_light: light * z_axis}),
                     2 * k_light)[2]
ratio_measured = abs(harmonic / with_bias[2])
assert relative(ratio_measured, abs(chi2_formula * light / chi1_light)) < 1e-4


def show(label, value, unit="", digits=5):
    if isinstance(value, complex):
        text = f"{value.real:.{digits}g} {value.imag:+.{digits}g}i"
    else:
        text = f"{value:.{digits}g}"
    print(f"{label}: {text} {unit}".rstrip())


show("resonance energy", w0_eV, "eV")
show("damping energy", gamma_eV, "eV")
show("photon energy", photon_eV, "eV")
show("slow signal quantum (sum-frequency test)", base_eV, "eV")
show("oscillator density", density_A, "1/angstrom^3")
show("anharmonic length d", length_A, "angstrom")
show("coupling ratio c/b", c / b)
show("static field F", bias_VA, "V/angstrom")
show("light amplitude A (peak field is 2A)", light_VA, "V/angstrom")
show("scale field E_s = w0^2 d", w0**2 * length * FIELD, "V/angstrom")
show("static displacement u0", equilibrium(bias) * BOHR, "angstrom")
show("chi1 static", prefactor / w0**2)
show("chi1 at photon energy", complex(chi1_light))
show("w0^2 D(w)", complex(w0**2 * D(w)))
show("w0^2 D(2w)", complex(w0**2 * D(2 * w)))
show("chi3_zzzz all static", chi3_static / FIELD**2, "angstrom^2/V^2")
show("chi3_zzzz(-2w;w,w,0)", complex(chi3_shg / FIELD**2), "angstrom^2/V^2")
show("chi2_eff zzz, 3 chi3 F", complex(chi2_formula / FIELD), "angstrom/V")
show("chi2_eff zzz, full motion", complex(chi2_measured / FIELD), "angstrom/V")
show("|chi2_eff zzz|, full motion", abs(chi2_measured) / FIELD, "angstrom/V")
show("|chi2_eff zzz| converted", abs(chi2_measured) / FIELD * 100, "pm/V")
show("|chi2_eff zxx|, full motion", abs(chi2_zxx_measured) / FIELD, "angstrom/V")
show("factor |chi2_eff/(chi3 F)|, second harmonic",
     abs(chi2_measured / (chi3_shg * bias)), digits=7)
show("factor |chi2_eff/(chi3 F)|, sum frequency",
     abs(chi2_sum / (chi3_sum * bias)), digits=7)
show("factor |chi1 shift/(chi3 F^2)|, bias alone",
     abs(chi1_shift / (chi3_kerr * bias**2)), digits=7)
show("static factor, power convention", power_factor, digits=7)
show("static factor, Taylor convention", taylor_factor, digits=7)
show("|P(2w)/P(w)|, full motion", ratio_measured)
show("chi1 shift by bias, full motion", complex(chi1_shift))
show("relative correction at F, formula", abs(leading_correction(bias)), digits=3)
show("field of correction test", check_VA, "V/angstrom")
show("relative correction there, full motion", abs(deviation), digits=4)
show("relative correction there, formula", abs(leading_correction(check)), digits=4)
show("field of shifted-equilibrium test", large_VA, "V/angstrom")
show("|chi2| there, full motion", abs(measured_chi2(large_VA / FIELD)) / FIELD,
     "angstrom/V")
show("|chi2| there, 3 chi3 F", abs(3 * chi3_shg * large_VA / FIELD) / FIELD,
     "angstrom/V")
show("nonzero chi2_eff elements for F along [001]", n_elements)
show("time integration vs periodic solution, relative", time_error, digits=2)
print("ALL CHECKS PASSED")
```

Output:

```
resonance energy: 5 eV
damping energy: 0.2 eV
photon energy: 0.8 eV
slow signal quantum (sum-frequency test): 0.1 eV
oscillator density: 0.2 1/angstrom^3
anharmonic length d: 1 angstrom
coupling ratio c/b: 0.5
static field F: 0.002 V/angstrom
light amplitude A (peak field is 2A): 0.0005 V/angstrom
scale field E_s = w0^2 d: 3.2809 V/angstrom
static displacement u0: 0.0006096 angstrom
chi1 static: 11.031
chi1 at photon energy: 11.32 +0.074352i
w0^2 D(w): 1.0262 +0.0067404i
w0^2 D(2w): 1.1139 +0.015884i
chi3_zzzz all static: 1.0248 angstrom^2/V^2
chi3_zzzz(-2w;w,w,0): 1.2018 +0.032933i angstrom^2/V^2
chi2_eff zzz, 3 chi3 F: 0.007211 +0.0001976i angstrom/V
chi2_eff zzz, full motion: 0.0072111 +0.0001976i angstrom/V
|chi2_eff zzz|, full motion: 0.0072138 angstrom/V
|chi2_eff zzz| converted: 0.72138 pm/V
|chi2_eff zxx|, full motion: 0.0012023 angstrom/V
factor |chi2_eff/(chi3 F)|, second harmonic: 3.000013
factor |chi2_eff/(chi3 F)|, sum frequency: 3.000016
factor |chi1 shift/(chi3 F^2)|, bias alone: 3.000008
static factor, power convention: 3.000011
static factor, Taylor convention: 1.000004
|P(2w)/P(w)|, full motion: 3.1862e-07
chi1 shift by bias, full motion: 1.295e-05 +1.7013e-07i
relative correction at F, formula: 3.9e-06
field of correction test: 0.05 V/angstrom
relative correction there, full motion: 0.002444
relative correction there, formula: 0.002439
field of shifted-equilibrium test: 0.15 V/angstrom
|chi2| there, full motion: 0.55313 angstrom/V
|chi2| there, 3 chi3 F: 0.54103 angstrom/V
nonzero chi2_eff elements for F along [001]: 7
time integration vs periodic solution, relative: 2e-10
ALL CHECKS PASSED
```
